\section*{Standing-Wave Lattice Depth for Rydberg States from the Elastic Form Factor}

\section{Symmetry and the form of the lattice potential}

A standing light wave of wavenumber $k$ has a time-averaged intensity that contains two spatial Fourier components, a constant and one of wavenumber $2k$. If the energy of an electron is proportional to the local intensity, averaging over a charge cloud rigidly attached to a nucleus at $Z$ cannot create another wavenumber. It can rescale the oscillating component and shift its phase. For a cloud symmetric under inversion the phase shift is zero or $\pi$, hence
\begin{equation}
U(Z)=\frac{U_0}{2}\left[1-F\cos 2kZ\right],
\label{form}
\end{equation}
with a real, dimensionless factor $F$. For a hydrogenic state, $F$ can depend on the quantum numbers, on $ka_0$, where $a_0$ is the Bohr radius, and, if the cloud is not spherical, on its orientation relative to the wave. A cloud much smaller than the wavelength must have $F=1$.

The nucleus is taken as infinitely heavy and its position $Z$ as fixed during the electronic motion. The signed depth is defined as the energy at an antinode of the electric field minus that at a node. Equation \eqref{form} gives $U_0F$ for it. We need the scale $U_0$, the factor $F$, and the conditions under which the average is the energy shift.

\section{The ponderomotive energy}

Let the field be $E_x=E_s\sin kz\cos\omega t$, and let the electron have charge $-e$ and mass $m$. Faraday's law, $\partial_tB_y=-\partial_zE_x$, gives
\begin{equation}
B_y=-\frac{kE_s}{\omega}\cos kz\,\sin\omega t .
\end{equation}
If $z$ changes little during a cycle and there is no transverse drift, $m\dot v_x=-eE_x$ gives
\begin{equation}
v_x=-\frac{eE_s}{m\omega}\sin kz\,\sin\omega t .
\end{equation}
The longitudinal force is $-e(\mathbf v\times\mathbf B)_z=-ev_xB_y$. The two minus signs in $v_x$ and $B_y$ cancel, while that of the charge remains. With $\overline{\sin^2\omega t}=1/2$,
\begin{equation}
\overline{f_z}=-\frac{e^2E_s^2k}{2m\omega^2}\sin kz\cos kz
=-\frac{d}{dz}\left[U_0\sin^2kz\right],\qquad
U_0=\frac{e^2E_s^2}{4m\omega^2}.
\label{pond}
\end{equation}
The free electron is therefore pushed towards the nodes. As a check, the full Lorentz force was integrated for an electron released at rest in a weak wave at the moment of maximum field, so that no transverse drift arises. For the starting point tried, the kinetic energy at the nearest node agrees with \eqref{pond} to about one part in $10^4$.

A Rydberg electron is bound, but at large $n$ its Kepler frequency is far below $\omega$, and over most of its orbit the Coulomb force hardly changes the quiver motion. A check in a uniform field is the dynamic polarizability $\alpha$, which shifts a level by $-\alpha E^2/4$ in a field of amplitude $E$. The free-electron value $\alpha=-e^2/(m\omega^2)$ reproduces \eqref{pond}. At the light frequency used below, the real part of the computed polarizability differs from the free value by $0.9\%$ for $10S$ and by $0.07\%$ for $20S$.

We assume that this local response also holds when the intensity varies over the orbit. Photoionization, bound-state resonances and the light shift of the ionic core are left out. The imaginary part of the polarizability, which describes photoionization, is in fact larger than these deviations of the real part: about $2\%$ of the free value for $10S$ and $0.3\%$ for $20S$, falling as $n^{-3}$. It limits the lifetime most at the antinodes. The cycle-averaged Hamiltonian is then the atomic one plus $U_0\sin^2[k(Z+z)]$, where $z$ is now measured from the nucleus.

\section{Average over the density}

For a level isolated from those to which the lattice couples it, first-order perturbation theory gives
\begin{equation}
U(Z)=U_0\int|\psi(\mathbf r)|^2\sin^2[k(Z+z)]\,d^3r .
\label{average}
\end{equation}
Write $\sin^2a=(1-\cos2a)/2$ and set $q=2k$. The cosine separates as
\begin{equation}
\cos[q(Z+z)]=\cos qZ\cos qz-\sin qZ\sin qz .
\label{split}
\end{equation}
The density is even under $\mathbf r\to-\mathbf r$, so the term with $\sin qz$ integrates to zero. Normalization takes care of the constant, and \eqref{form} follows with
\begin{equation}
F(q)=\int|\psi(\mathbf r)|^2\cos(qz)\,d^3r
=\int|\psi(\mathbf r)|^2e^{iqz}\,d^3r .
\label{F}
\end{equation}
This is the elastic form factor at momentum transfer $\hbar q=2\hbar k$. That is the momentum transferred when a photon is taken from one travelling wave and emitted into the opposite one, while the atom stays in its internal state.

If $F>0$, the minima of $U$ lie at the nodes, as for a free electron. If $F<0$, they lie at the antinodes. The local ponderomotive energy of the electron is still nowhere negative. The reversal means that its extended density samples less intensity when the nucleus is at an antinode.

\section{Closed form for $nS$ states}

From here on lengths are in units of $a_0$. An $nS$ density is spherical, and the angular average of $e^{iqz}$ is
\begin{equation}
\frac12\int_{-1}^{1}e^{iqrc}\,dc=\frac{\sin qr}{qr}.
\end{equation}
The normalized radial function is
$u(r)=2n^{-5/2}\,r\,e^{-r/n}L^{(1)}_{n-1}(2r/n)$, with $L^{(1)}_{n-1}$ an associated Laguerre polynomial. Thus
\begin{equation}
F=\int_0^\infty u^2\,\frac{\sin qr}{qr}\,dr
=\frac1q\,\mathrm{Im}\int_0^\infty\frac{u^2}{r}\,e^{iqr}\,dr .
\label{radial}
\end{equation}
Put $t=2r/n$, so that $r\,dr=(n^2/4)\,t\,dt$, and define
\begin{equation}
y=\frac{qn}{2}=\tan\theta,\qquad s=1-iy,\qquad
I=\int_0^\infty t\,e^{-st}\left[L^{(1)}_{n-1}(t)\right]^2dt .
\end{equation}
The prefactor is $(4/n^5)(n^2/4)=n^{-3}$, and $qn^3=2n^2y$. Therefore
\begin{equation}
F=\frac{\mathrm{Im}\,I}{2n^2y}.
\label{FI}
\end{equation}

\subsection{The Laguerre integral}

The generating function $\sum_mL_m^{(1)}(t)a^m=(1-a)^{-2}e^{-at/(1-a)}$, used once with $a$ and once with $b$, turns the integral over $t$ into $\int_0^\infty te^{-pt}dt=p^{-2}$ with $p=s+a/(1-a)+b/(1-b)$. Multiplying $p$ by $(1-a)(1-b)$ gives
\begin{equation}
\sum_{m,m'}a^mb^{m'}\!\int_0^\infty\! te^{-st}L_m^{(1)}L_{m'}^{(1)}dt
=\frac{1}{[s-(s-1)(a+b)+(s-2)ab]^2}.
\label{gen}
\end{equation}
The integral $I$ is the coefficient of $a^{n-1}b^{n-1}$. Write the bracket as $A-bB$, where $A=s-(s-1)a$ and $B=(s-1)+(2-s)a$. The coefficient of $b^{n-1}$ is $nB^{n-1}A^{-(n+1)}$. The two factors have the expansions
\begin{align}
B^{n-1}&=\sum_i\binom{n-1}{i}(s-1)^i(2-s)^{n-1-i}a^{n-1-i},\\
A^{-(n+1)}&=s^{-(n+1)}\sum_i\binom{n+i}{i}\left(\frac{s-1}{s}\right)^i a^i .
\end{align}
Terms with equal $i$ combine to $a^{n-1}$, so
\begin{equation}
I=n\sum_{i=0}^{n-1}\binom{n-1}{i}\binom{n+i}{i}
(s-1)^{2i}(2-s)^{n-1-i}s^{-(n+1+i)} .
\end{equation}
Now $(s-1)^2=-y^2$, $2-s=s^*$ and $ss^*=1+y^2$. Since $s^{-(n+1+i)}=s^{-2n}s^{n-1-i}$, and $y^2/(1+y^2)=\sin^2\theta\equiv w$,
\begin{equation}
I=n\,s^{-2n}(1+y^2)^{n-1}J(w),\quad
J(w)=\sum_{i=0}^{n-1}\binom{n-1}{i}\binom{n+i}{i}(-w)^i .
\label{I}
\end{equation}
Everything except $s^{-2n}$ is real. The sum $J$ is the Jacobi polynomial $P^{(0,1)}_{n-1}(\cos2\theta)$.

\subsection{Reduction to Legendre polynomials}

The Legendre polynomial is
$P_n(\cos2\theta)=\sum_i\binom ni\binom{n+i}{i}(-w)^i$. Let
$K_i=(n+i-1)!/[(i!)^2(n-i)!]$. In $2(1-w)J$ the coefficient of $(-w)^i$ is
\begin{equation}
2K_i\left[\frac{(n+i)(n-i)}{n}+\frac{i^2}{n}\right]=2nK_i ,
\end{equation}
where the second term comes from the product of $-w$ with the preceding power. In $P_{n-1}+P_n$ it is $K_i(n-i)+K_i(n+i)=2nK_i$. Hence
\begin{equation}
2\cos^2\theta\,J=P_{n-1}(\cos2\theta)+P_n(\cos2\theta).
\label{legendre}
\end{equation}
Because $s=e^{-i\theta}/\cos\theta$, we have $s^{-2n}=\cos^{2n}\theta\,e^{2in\theta}$, while $(1+y^2)^{n-1}=\cos^{2-2n}\theta$. Equation \eqref{I} then gives $\mathrm{Im}\,I=n\cos^2\theta\,\sin(2n\theta)\,J$. Inserting this and \eqref{legendre} in \eqref{FI} yields
\begin{equation}
F_{nS}(q)=\frac{\sin(2n\theta)}{4n\tan\theta}
\left[P_{n-1}(\cos2\theta)+P_n(\cos2\theta)\right],
\qquad \tan\theta=\frac{qn}{2}.
\label{closed}
\end{equation}
As $q\to0$, the bracket tends to 2 and the prefactor to $1/2$, so $F\to1$, as normalization requires.

\subsection{The smallest orbits}

For $n=1$, \eqref{closed} reduces to $F=\cos^4\theta=(1+q^2/4)^{-2}$. This is positive for every $q$, so the ground-state density does not reverse the lattice. For $n=2$, with $c=\cos2\theta$,
\begin{equation}
F_{2S}=\tfrac12\cos^4\theta\;c\,(3c-1).
\end{equation}
It is negative for $0<c<1/3$. Since $q=\tan\theta$ for $n=2$ and $\tan^2\theta=(1-c)/(1+c)$, the negative interval is $1/\sqrt2<q<1$. These values show the structure of the form factor. They do not describe an optical lattice, where $q\ll1$.

In general the sine has $n-1$ zeros at finite positive $q$, and so has the Jacobi polynomial. If none coincide, $F$ changes sign $2(n-1)$ times as $q$ grows. Direct quadrature finds 0, 2 and 4 changes for $n=1$, 2 and 3.

\section{Large orbits}

At fixed wavelength the orbit grows as $n^2$, and the natural variable is $x=qn^2$. Then $\tan\theta=x/(2n)$, so that $4n\tan\theta=2x$ and
\begin{equation}
2n\theta=x-\frac{x^3}{12n^2}+\cdots .
\label{phase}
\end{equation}
By the coefficients found above, the bracket in \eqref{closed} is $\sum_i2nK_i(-w)^i$. For $i\ge1$,
\begin{equation}
nK_i=\frac{n^2}{(i!)^2}\prod_{j=1}^{i-1}(n^2-j^2)
=\frac{n^{2i}}{(i!)^2}\left[1+O(n^{-2})\right],
\end{equation}
and $w=x^2/(4n^2)$ up to a relative correction of order $n^{-2}$. The bracket tends to $2\sum_i(-x^2/4)^i/(i!)^2=2J_0(x)$, with $J_0$ the Bessel function. Therefore, at fixed $x$,
\begin{equation}
F_{nS}=\frac{\sin x}{x}\,J_0(x)+O(n^{-2}).
\label{limit}
\end{equation}
At $x=2$ the computed error falls by a factor $3.999$ between $n=30$ and $n=60$, as this order demands.

\subsection{The same result from Kepler motion}

A classical orbit of zero angular momentum obeys $r=n^2(1-\cos\xi)$, with elapsed time proportional to $\xi-\sin\xi$. The time weight is thus $(1-\cos\xi)\,d\xi/\pi$ on $0<\xi<\pi$. Averaging $\sin(qr)/(qr)$ with it cancels the factor $1-\cos\xi$:
\begin{align}
F_{\rm cl}&=\frac{1}{\pi x}\int_0^\pi\sin(x-x\cos\xi)\,d\xi\notag\\
&=\frac{\sin x}{\pi x}\int_0^\pi\cos(x\cos\xi)\,d\xi
=\frac{\sin x}{x}J_0(x).
\end{align}
The other term, with $\sin(x\cos\xi)$, changes sign under $\xi\to\pi-\xi$ and vanishes. The limit \eqref{limit} is thus the time average over an isotropic set of radial Kepler orbits.

\subsection{Where the depth changes sign}

For small $x$, $F\simeq(1-x^2/6)(1-x^2/4)\simeq1-5x^2/12$. The spread of the cloud first reduces the depth. The first sign change is the first zero of $J_0$, at $x=2.405$. The next is the zero of the sine at $x=\pi$, where the outer turning point $2n^2a_0$ equals the lattice period $2\pi/q=\lambda/2$, with $\lambda$ the light wavelength. Between the two, $F<0$.

At large $x$, $J_0(x)\simeq\sqrt{2/(\pi x)}\cos(x-\pi/4)$, and the product of sine and cosine gives
\begin{equation}
F\simeq\frac{1}{\sqrt{2\pi}\,x^{3/2}}
\left[\frac1{\sqrt2}+\sin\left(2x-\frac\pi4\right)\right].
\label{tail}
\end{equation}
The bracket is negative during one quarter of each period. It ranges from $-0.29$ to $1.71$, so at large $x$ the reversed lattices are about six times weaker than the neighbouring normal ones; for the first two windows the ratio to the following normal maximum is about $3.4$ and $4.4$. In the range where these forms hold, growth of the orbit therefore produces windows of reversal, not one permanent change of sign. Equations \eqref{limit} and \eqref{tail} also need $x^3\ll12n^2$, by \eqref{phase}. At fixed $q$ this fails for sufficiently large $n$, and \eqref{closed} must then be used.

\section{A large orbit without reversal}

The size of an orbit does not by itself decide the sign. Take the circular state $l=m=n-1$ with its axis along $\mathbf k$. With $c$ the cosine of the polar angle, its density is proportional to $r^{2n-2}(1-c^2)^{n-1}e^{-2r/n}$. The radial integral in \eqref{F} is
\begin{equation}
\int_0^\infty r^{2n}e^{-(2r/n)(1-iyc)}dr\propto(1-iyc)^{-2n-1},
\end{equation}
and hence
\begin{equation}
F_{\rm circ}=\frac{\int_{-1}^1(1-c^2)^{n-1}(1-iyc)^{-2n-1}dc}
{\int_{-1}^1(1-c^2)^{n-1}dc}.
\label{circint}
\end{equation}
Substitute $c=(t+iy)/(1+iyt)$, which leaves the end points $\pm1$ fixed. Direct algebra gives
\begin{equation}
1-iyc=\frac{1+y^2}{1+iyt},\quad
1-c^2=\frac{(1+y^2)(1-t^2)}{(1+iyt)^2},\quad
dc=\frac{(1+y^2)\,dt}{(1+iyt)^2}.
\end{equation}
For $y>0$ and real $t$ the new path lies in the upper half of the $c$ plane, while the singularity is at $c=-i/y$ in the lower half, so the path may be deformed. The powers of $1+y^2$ add to $(n-1)+1-(2n+1)=-(n+1)$, and those of $1+iyt$ to $-2(n-1)-2+(2n+1)=1$. The numerator becomes $(1+y^2)^{-(n+1)}\int_{-1}^1(1-t^2)^{n-1}(1+iyt)\,dt$. The odd term vanishes, leaving
\begin{equation}
F_{\rm circ}=\left(1+\frac{q^2n^2}{4}\right)^{-(n+1)}>0 .
\label{circ}
\end{equation}
For $qn\ll1$ and large $n$ this is close to $e^{-q^2n^3/4}$. The relevant length is the thickness of the orbit along $\mathbf k$, of order $n^{3/2}$, and not its radius $n^2$.

\section{A lattice at 1000 nm}

Take $\lambda=1000$ nm and an intensity of $10^8$ W/m$^2$ in each of the two beams as model parameters. The amplitudes of the beams add, so $E_s=2\sqrt{2I_1/(\epsilon_0c)}=5.49\times10^5$ V/m, with $I_1$ the intensity of one beam and $c$ here the speed of light. Equation \eqref{pond} gives $U_0/h=903.1$ kHz. The momentum transfer is $q=6.650\times10^{-4}\,a_0^{-1}$.

The first sign change is expected at $n=\sqrt{2.405/(6.650\times10^{-4})}=60.1$, the second at $68.7$, and the next two at $91.1$ and $97.2$. Quadrature of the densities up to $n=100$ finds reversed lattices for $n=61$ to $68$ and $n=92$ to $97$, in agreement. Some values are:
\begin{center}
\begin{tabular}{rrrr}
$n$ & $x$ & $F_{nS}$ & depth$/h$ (kHz)\\
20 & 0.266 & 0.9708 & 876.8\\
40 & 1.064 & 0.6051 & 546.5\\
55 & 2.012 & 0.0977 & 88.3\\
64 & 2.724 & $-0.0228$ & $-20.6$\\
76 & 3.841 & 0.0674 & 60.9
\end{tabular}
\end{center}
The most negative value is at $n=64$. There $x=6.650\times10^{-4}\times64^2=2.724$, and the depth is $903.1\times(-0.02276)=-20.6$ kHz. The energies are $451.55\times(1+0.02276)=461.8$ kHz at a node and $451.55\times(1-0.02276)=441.3$ kHz at an antinode. Most of the light shift is thus a constant offset. The circular state with the same $n$ and its axis along $\mathbf k$ has $F=0.971$ and a depth of $876.9$ kHz.

\subsection{When the reversed depth can be trusted}

A weak reversed lattice is more sensitive than a deep normal one to several corrections. The first is mixing with other levels. By \eqref{split}, the lattice couples $nS$ to states of even $l$ through $\cos qz$ and to states of odd $l$ through $\sin qz$. At $n=64$ the couplings to $nD$ and $nP$, each taken at the $Z$ where it is largest, are $171$ kHz and $51$ kHz. Both exceed the depth itself, and the couplings to $l=3$ and $l=4$ are larger still, about $220$ and $179$ kHz. In pure hydrogen without relativity these levels are degenerate, and the lattice must be diagonalized within the shell. Equation \eqref{closed} therefore requires an $S$ level that is split off from the rest of its shell. A non-Coulomb core can do this, but it also replaces $n$ in the energy by a non-integer effective quantum number $n^*$. Outside a small core the Kepler motion is that of energy $-1/(2n^{*2})$ hartree, so in \eqref{limit} $x$ becomes approximately $qn^{*2}$. The values of $n$ given above for the $S$ states must then be read as values of $n^*$.

A sufficient splitting can be estimated. Apart from its constant part, the lattice operator is bounded by $U_0/2$ in magnitude. If all coupled levels are at least $\Delta$ away, the second-order shift is at most $(U_0/2)^2/\Delta$. This shift is equal at a node and at an antinode, where the oscillating part of the operator differs only in sign, so it cancels in the signed depth. It does distort $U(Z)$ between these points. The distortion is certainly small compared with $U_0|F|$ if
\begin{equation}
\Delta\gg\frac{U_0}{4|F|}.
\end{equation}
At $n=64$ the right side is $903.1/(4\times0.02276)$ kHz, or $9.9$ MHz. The shell spacing, about $n^{-3}$ hartree or $25$ GHz, satisfies this easily. The splitting within the shell should satisfy it as well. For the circular state the requirement within the shell drops out: the lattice conserves $m$, and no other state of the shell has $m=n-1$.

The second effect is the core. A core of polarizability $\alpha_c$ sits at the nucleus and adds $-\alpha_cE_s^2/4$ to the signed depth. In units of $U_0$ this is $-\alpha_c/481.7$, with $\alpha_c$ in atomic units. It equals the reversed electronic depth when $\alpha_c=0.02276\times481.7\approx11$ atomic units. For $\alpha_c>0$ the sign is that of a lattice with minima at the antinodes, so such a core widens the windows of reversal. A bare proton has no polarizability, but with its finite mass $M$ it has a ponderomotive energy of its own, which adds $+U_0m/M=0.49$ kHz to the signed depth, about $2\%$ of the reversed depth at $n=64$. For a heavy ion this term is negligible.

The third is the departure from free-electron response. Suppose that it arises close to the nucleus, where the Coulomb force is strong. Its contribution then follows the intensity at $Z$ and is not reduced by the factor $F$. The fractional deviation found for $20S$, $7\times10^{-4}$, would change the depth by that fraction of $U_0$, or about $3\%$ of the reversed depth, if it persisted at $n=64$. It fell by more than a factor of ten between $n=10$ and $n=20$, so a smaller effect is expected, though it was not computed at $n=64$. The numerical output lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
Wavelength: 1000 nm
Intensity of each beam: 1.0e+08 W/m^2
Standing-wave field amplitude E_s: 5.4898e+05 V/m
Photon energy: 0.045563 hartree
q = 2k: 6.64984e-04 1/bohr
U0/h: 903.10 kHz
Lorentz-force kinetic energy / ponderomotive value: 1.00010
Free-electron polarizability: -481.69 a.u.
Polarizability 10S: -486.10 a.u., relative deviation 9.15e-03
Polarizability 20S: -482.05 a.u., relative deviation 7.35e-04
Largest closed-form minus quadrature difference in F: 9.3e-14
Error ratio of large-n limit, n=30 to n=60 at x=2: 3.999
Sign changes of F in q for 1S: 0
Sign changes of F in q for 2S: 2
Sign changes of F in q for 3S: 4
Share of x with negative F far out: 0.2497
Sign change at x = 2.40483, that is n = 60.14
Sign change at x = 3.14159, that is n = 68.73
Sign change at x = 5.52008, that is n = 91.11
Sign change at x = 6.28319, that is n = 97.20
n up to 100 with reversed lattice: 61 62 63 64 65 66 67 68 92 93 94 95 96 97
n with the most negative F: 64
Columns: n, x, F exact, F limit, signed depth/h in kHz
 20   0.2660   0.970833   0.970846   876.758
 40   1.0640   0.605118   0.605112   546.481
 55   2.0116   0.097741   0.097663    88.269
 64   2.7238  -0.022761  -0.022772   -20.556
 76   3.8409   0.067425   0.067498    60.892
Columns: n, U/h at node in kHz, U/h at antinode in kHz
 20    13.170   889.928
 40   178.309   724.790
 55   407.415   495.684
 64   461.827   441.271
 76   421.103   481.995
Circular state n=64: F = 0.971002, depth/h = 876.91 kHz
|<nP|sin qz|nS>| at n=64: 0.1122, times U0/2h: 50.67 kHz
|<nD|cos qz|nS>| at n=64: 0.3789, times U0/2h: 171.11 kHz
Shell spacing 1/n^3 at n=64: 25.10 GHz
\end{verbatim}
